# When a soft and a hard phonon give a gap maximum

## Problem

The gap of a semiconductor is shifted by two independent harmonic oscillators. Their quantum energies are $\varepsilon_1=10$ meV and $\varepsilon_2=40$ meV. The soft oscillator raises the gap and the hard one lowers it:

$$E(T)=E_s+A_1(2n_1+1)-A_2(2n_2+1),\qquad n_i=\frac{1}{e^{\varepsilon_i/kT}-1},$$

where $A_1,A_2>0$, $k$ is Boltzmann's constant and $E_s$ is the gap of the static lattice. The energies $\varepsilon_i$ and couplings $A_i$ do not depend on temperature.

(a) For which ratio $r=A_2/A_1$ does the gap have a maximum at a finite temperature $T>0$?

(b) Find the temperature and height of the maximum for $A_1=5$ meV, $A_2=60$ meV and a gap of 2.70 eV at $T=0$.

The form of $E(T)$ follows from a coupling quadratic in displacement. In dimensionless variables an oscillator has the Hamiltonian $\varepsilon(p^2+q^2)/2$. In its $n$th level the kinetic and potential energies are equal, so $\langle q^2\rangle=n+\tfrac12$. A gap shift $\pm2Aq^2$ therefore has the thermal average $\pm A(2n+1)$, with $n$ now the mean occupation. Thus $A_i$ is the size of the zero-point shift due to mode $i$. In a crystal, each of the two oscillators stands for many modes of nearly the same energy. Each mode is weakly coupled, and $A_i$ is the sum of their couplings. $E(T)$ is the mean of the gap. If each coupling is shared equally among $N$ modes, the fluctuations about the mean fall as $1/\sqrt N$ (about $89/\sqrt N$ meV near 117 K for the numbers of part (b)), so they are small only for large $N$. A single 40 meV oscillator with $A_2=60$ meV could not play this role: in the upper electronic state its potential would be $(20-120)q^2$ meV, which has no minimum. Measured from $T=0$, the shift of the gap is

$$D(T)=E(T)-E(0)=2A_1n_1-2A_2n_2 .$$

## First estimate by scaling

At low temperature $n_i\approx e^{-\varepsilon_i/kT}$. The soft mode is excited first, so the gap initially rises, whatever the value of $r$. At high temperature $n_i\approx kT/\varepsilon_i$, and the slope tends to

$$\frac{dD}{dT}\to 2k\left(\frac{A_1}{\varepsilon_1}-\frac{A_2}{\varepsilon_2}\right).$$

If this is negative, the gap must turn over somewhere. This suggests the condition $A_2/\varepsilon_2>A_1/\varepsilon_1$, or $r>4$. The argument does not yet exclude a maximum for smaller $r$, or several turning points.

To estimate the temperature, suppose that at the maximum the soft mode is already classical while the hard mode is still nearly frozen. The two slopes are then $2kA_1/\varepsilon_1$ and

$$2A_2\frac{d}{dT}e^{-\varepsilon_2/kT}=\frac{2kA_2}{\varepsilon_2}x^2e^{-x},\qquad x=\frac{\varepsilon_2}{kT}.$$

Equating them gives

$$x^2e^{-x}=\frac{\varepsilon_2A_1}{\varepsilon_1A_2}=\frac4r .$$

For $r=12$ the right side is $1/3$. On warming, $x$ falls from infinity, so the first crossing is the larger root, $x\approx3.73$. Hence $kT\approx40/3.73=10.7$ meV, or $T\approx124$ K.

## Exact solution

**The condition.** Differentiate the occupation, using $(e^y-1)^2=4e^y\sinh^2(y/2)$:

$$\frac{dn_i}{dT}=\frac{\varepsilon_i}{kT^2}\frac{e^{\varepsilon_i/kT}}{(e^{\varepsilon_i/kT}-1)^2}
=\frac{\varepsilon_i}{4kT^2\sinh^2(\varepsilon_i/2kT)} .$$

Let $R$ be the ratio of the two derivatives:

$$R(T)=\frac{dn_1/dT}{dn_2/dT}=\frac{\varepsilon_1}{\varepsilon_2}\left[\frac{\sinh(\varepsilon_2/2kT)}{\sinh(\varepsilon_1/2kT)}\right]^2 .$$

The slope of the gap then factorizes:

$$\frac{dD}{dT}=2A_1\frac{dn_2}{dT}\,(R-r).$$

Since $dn_2/dT>0$, the gap rises while $R>r$ and falls when $R<r$.

With $\beta=1/kT$, the logarithmic derivative of $R$ is

$$\frac{d\ln R}{d\beta}=S,\qquad S=\varepsilon_2\coth\frac{\beta\varepsilon_2}{2}-\varepsilon_1\coth\frac{\beta\varepsilon_1}{2}.$$

Put $y_i=\beta\varepsilon_i/2$, so that $S=(2/\beta)(y_2\coth y_2-y_1\coth y_1)$. For $y>0$,

$$\frac{d}{dy}(y\coth y)=\frac{\sinh y\cosh y-y}{\sinh^2y}=\frac{\sinh 2y-2y}{2\sinh^2y}>0 .$$

Because $y_2>y_1$, $S$ is positive. Warming lowers $\beta$, so $R$ decreases steadily with temperature. It starts from infinity at $T\to0$. At high temperature $\sinh y\approx y$, and $R$ approaches $(\varepsilon_1/\varepsilon_2)(\varepsilon_2/\varepsilon_1)^2=\varepsilon_2/\varepsilon_1=4$ from above.

Therefore $R=r$ has one solution if $r>4$ and none if $r\le4$. A finite-temperature maximum exists if and only if

$$\boxed{\frac{A_2}{\varepsilon_2}>\frac{A_1}{\varepsilon_1}\quad\Longleftrightarrow\quad r>4}$$

and it is unique. It is not enough that the downward coupling exceed the upward one: for $1<r\le4$ the gap rises at every temperature.

**The temperature.** Let $u=\varepsilon_1/2kT$ and $c=\cosh u$. The ratio $\varepsilon_2/\varepsilon_1=4$ allows the double-angle formula to be used twice:

$$\sinh4u=2\sinh2u\cosh2u=4\sinh u\cosh u\cosh2u .$$

Thus $R=\tfrac14(4\cosh u\cosh2u)^2$. Taking the positive square root of $R=r$, with $\cosh2u=2c^2-1$, gives

$$\sqrt r=2c(2c^2-1)=4c^3-2c .$$

For $c\ge1$ the right side increases from 2, so $c>1$ again requires $r>4$. To solve the cubic, set $c=\sqrt{2/3}\cosh\theta$:

$$4c^3-2c=\frac23\sqrt{\frac23}\,(4\cosh^3\theta-3\cosh\theta)=\frac23\sqrt{\frac23}\cosh3\theta .$$

Hence $\cosh3\theta=3\sqrt{6r}/4$, and

$$c=\sqrt{\frac23}\cosh\left[\frac13\operatorname{arccosh}\frac{3\sqrt{6r}}4\right],\qquad
T_{\max}=\frac{\varepsilon_1}{2k\operatorname{arccosh}c}.$$

**Numbers for $r=12$.** The formula gives $c=1.12642$ and $\operatorname{arccosh}c=0.4977$. With $k=0.086173$ meV/K,

$$T_{\max}=\frac{10}{2(0.086173)(0.4977)}\ \text{K}=116.6\ \text{K}.$$

A direct search for the maximum, with thermal averages of $q^2$ taken over numerically diagonalized oscillator states, also gives 116.6 K.

At this temperature $n_1=0.5863$ and $n_2=0.01901$. The upward part is $2(5)(0.5863)=5.86$ meV and the downward part is $2(60)(0.01901)=2.28$ meV, so the gap has risen by 3.58 meV. The edge wavelength $hc/E$ moves from 459.20 nm at $T=0$ to 458.59 nm at the maximum. At 300 K the gap lies 11.27 meV below its zero-temperature value, and the wavelength is 461.13 nm.

**Return to the initial gap.** The gap regains its $T=0$ value when $n_1/n_2=r$. With $z=e^{\varepsilon_1/kT}$,

$$\frac{n_1}{n_2}=\frac{z^4-1}{z-1}=1+z+z^2+z^3=r .$$

A root $z>1$ exists only for $r>4$, the same threshold. For $r=12$ it is $z=1.8089$, so $T=\varepsilon_1/(k\ln z)=195.8$ K.

## Comparison of the two

The scaling argument gives the correct threshold. Its temperature, 124 K, is about 7% above the exact 116.6 K, and the sign of this error can be derived. The true slope of the soft mode is the classical one times $u^2/\sinh^2u$, which is below 1. The true slope of the hard mode is the frozen-mode estimate times $(1-e^{-x})^{-2}=(1+n_2)^2$, which is above 1. The estimate thus favours the rise twice and puts the balance too high in temperature.

The size of the error follows from the sensitivity of the exact result. On the line $R=r$, $d\ln r=S\,d\beta=-S\,dT/(kT^2)$, so

$$\frac{dT_{\max}}{d\ln r}=-\frac{kT_{\max}^2}{S}=-59\ \text{K},$$

with $S=19.8$ meV. At the true maximum the two factors are 0.921 and 1.038. The estimate therefore replaces $R$ by $(1.038/0.921)R=1.127R$, which is equivalent to lowering $r$ by the factor 1.127. To first order this raises the temperature by $59\ln1.127\approx7$ K, close to the difference found.

The error matters little for the height, because the maximum is flat. Write $dD/dT=2A_1(dn_1/dT)(1-r/R)$ and differentiate once more. At $R=r$ only the derivative of the bracket survives:

$$\frac{d^2D}{dT^2}=2A_1\frac{dn_1}{dT}\frac{d\ln R}{dT}
=-2A_1\frac{dn_1}{dT}\frac{S}{kT_{\max}^2}=-0.00134\ \text{meV/K}^2 .$$

The gap stays within 0.1 meV of its maximum from 104 to 129 K, a range that includes the estimate.

Near threshold the temperature estimate fails. The function $x^2e^{-x}$ never exceeds its value $4/e^2$ at $x=2$, so the estimate has no solution for $r<e^2\approx7.4$. The exact maximum exists down to $r=4$, and as $r\to4$ both modes become nearly classical at the maximum. Using $\sinh y\approx y(1+y^2/6)$ in $R$ gives

$$\ln R\approx\ln\frac{\varepsilon_2}{\varepsilon_1}+\frac{\varepsilon_2^2-\varepsilon_1^2}{12(kT)^2}.$$

For $r=4(1+\delta)$ with $\delta\ll1$, $\ln(1+\delta)\approx\delta$, and therefore

$$kT_{\max}\approx\sqrt{\frac{\varepsilon_2^2-\varepsilon_1^2}{12\,\delta}} .$$

The temperature diverges as $\delta\to0$. The exact values, with both mode energies held fixed, show how quickly it falls away from threshold:

| $r$ | $T_{\max}$ (K) |
|---:|---:|
| 4.1 | 824.5 |
| 5 | 271.2 |
| 8 | 150.0 |
| 12 | 116.6 |
| 40 | 75.8 |

A maximum below 300 K requires $r>4.80$. Exactly at $r=4$ the next term of the high-temperature expansion, $n_i\approx kT/\varepsilon_i-\tfrac12$, matters: the terms linear in $T$ cancel, and the total rise tends to $A_2-A_1$. This is 15 meV for $A_1=5$ meV. It is a limit of the model, since no solid keeps fixed phonon energies at arbitrarily high temperature.

## Relation to a real crystal

The parameters are round values in the rough regime of silver chalcopyrites such as AgGaS$_2$, where heavy silver atoms contribute soft modes and the gap rises slightly on warming before it falls. They are not a fit, and two energies replace a whole phonon spectrum. The positive sign of the soft-mode coupling is an input of the model, which does not explain why the real crystal has it. Spreading the couplings evenly over 7–13 meV and 33–47 meV, with their totals fixed, moves $T_{\max}$ only to 115.8 K. Lowering both mode energies by 1% per 100 K, with $A_1$ and $A_2$ held fixed, moves it to 115.2 K. This leaves out part of the effect of softening: if the coupling to the real displacement is fixed instead, $A_i$ grows as $1/\varepsilon_i$, the zero-point shift also changes with temperature, and the maximum moves further down. An order estimate of second-order coupling, the thermal change of $[A_2(2n_2+1)]^2$ divided by the gap, is 0.10 meV. The gap in the denominator is only a guess at the energy scale and the sign is not fixed. Small as it is, such a term shifts the flat maximum by about 3 K either way (to 119.5 K if positive, 114.0 K if negative), more than the spread or the fixed-$A_i$ softening above.

Thermal expansion can matter much more. In the quasi-harmonic approximation, to leading order, the volume strain is a sum of terms proportional to $2n_i+1$. Expansion driven by the same two modes therefore only redefines $A_1$ and $A_2$ as constant-pressure couplings. Expansion driven by other modes is an additional effect. Take a rough volume expansion coefficient of $2\times10^{-5}$ K$^{-1}$, a bulk modulus of 60 GPa and a gap pressure coefficient of $+40$ meV/GPa. The resulting high-temperature slope is $-(2\times10^{-5})(60)(40)=-0.048$ meV/K. If a separate 20 meV mode carries all of it, with $A_1$ and $A_2$ unchanged, the maximum moves to 94 K and its height falls to 2.2 meV. The choice of 20 meV is arbitrary and matters: a 10 meV mode gives 85 K and 1.0 meV, a 40 meV mode 108 K and 3.2 meV. The inputs are also rough, and a single volume coefficient ignores the strongly anisotropic expansion of chalcopyrites such as AgGaS$_2$. The value 116.6 K is thus a property of the two-mode model and not a prediction for the crystal.

The optical reading needs care as well. The rise is only 0.36 of $kT_{\max}=10.05$ meV. Suppose the absorption edge has an exponential tail $\alpha=\alpha_0e^{(h\nu-E)/W}$. The photon energy at fixed absorption $\alpha<\alpha_0$ is then $E-W\ln(\alpha_0/\alpha)$. If $W$ grows with temperature while $\alpha_0$ stays fixed, this reading is already falling where the gap itself is at its maximum. The line shape must be separated from the gap before the two-mode formula is applied. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
Boltzmann constant k = 0.086173 meV/K
mode energies e1, e2 = 10, 40 meV
couplings A1, A2 = 5, 60 meV; ratio r = 12.0
threshold ratio e2/e1 = 4.0
zero-point shift A1-A2 = -55.0 meV
cosh(e1/2kTmax) = 1.12642
Tmax, closed form = 116.585 K
Tmax, from oscillator states = 116.585 K
n1, n2 at Tmax = 0.5863, 0.01901
upward part 2*A1*n1 at Tmax = 5.863 meV
downward part 2*A2*n2 at Tmax = 2.282 meV
rise of gap at Tmax = 3.581 meV
gap at 0 K, Tmax, 300 K = 2.7000, 2.7036, 2.6887 eV
edge wavelength at 0 K = 459.20 nm
edge wavelength at Tmax = 458.59 nm
edge wavelength at 300 K = 461.13 nm
gap shift from 0 K to 300 K = -11.27 meV
S at Tmax = 19.796 meV
dTmax/d(ln r) = -59.17 K
curvature at Tmax = -0.001342 meV/K^2
within 0.1 meV of maximum: 104.4 to 128.9 K
return to 0 K gap: z = 1.8089, T = 195.78 K
high-temperature slope = -0.1723 meV/K
r = 4.1: Tmax = 824.5 K
r = 5.0: Tmax = 271.2 K
r = 8.0: Tmax = 150.0 K
r = 12.0: Tmax = 116.6 K
r = 20.0: Tmax = 93.8 K
r = 40.0: Tmax = 75.8 K
ratio r for Tmax = 300 K: 4.8043
ratio r for Tmax = 1000 K: 4.0678
total rise at r = 4, A1 = 5 meV (T = 1e6 K): 14.999 meV
r = 4.004: Tmax direct = 4103.6 K
r = 4.004: Tmax near-threshold law = 4102.8 K
neglected effects (rough inputs):
bands 7-13 and 33-47 meV: Tmax = 115.8 K
volume expansion coefficient = 2.0e-05 1/K
bulk modulus = 60 GPa
gap pressure coefficient = 40 meV/GPa
expansion slope of gap, hot limit = -0.048 meV/K
separate expansion mode 20 meV, A3 = 5.57 meV
with that mode: Tmax = 94.4 K
with that mode: rise = 2.21 meV
mode softening 1 % per 100 K: Tmax = 115.2 K
second-order coupling, thermal part = 0.10 meV
thermal energy k*Tmax = 10.05 meV
rise / (k*Tmax) = 0.356
```
